**Coulomb–covalent crossings for H⁺ + H⁻ → H(1s) + H(n)**

The program examines the crossing distance $R_n=1/(1/(2n^2)-A)$, where $R_n$ is the distance between the protons, $n$ the level of the excited atom and $A$ the electron affinity of hydrogen, in Hartree atomic units. It computes the energy of H⁻ with a variational function containing the electron–electron distance, and finds $A=0.027750$ hartree. The distances are 10.28, 35.96 and about 286 bohr for $n=2,3,4$, and the program asserts that with a pure $-1/R$ attraction no crossing exists for $n=5$. It also asserts that these distances agree, within stated tolerances, with crossings found from a computed H⁻ charge density and from numerically solved hydrogen levels. The polarization correction, quadratic in the proton's field, is asserted against diagonalizations of H⁻ with a second proton present, at 60 bohr and at the $n=3$ crossing. It hardly affects the $n=3$ and $n=4$ distances. For $n=2$ it gives about 11 bohr, but the program does not test the quadratic term at such a short distance, so this value is not an established correction. Finite proton mass changes the $n=4$ distance to about 284 bohr. For rough processing-plasma values, the output shows that electron screening and neighbouring particles are unimportant on the scale of the widest crossing. The estimated transfer amplitude at the $n=4$ crossing is negligible, although its prefactor is assumed and not derived.

## Check in Python

```python
# Result under test: the curves E(H-) - 1/R and -1/2 - 1/(2 n^2) cross at
#   R_n = 1 / (1/(2 n^2) - A),   A = -1/2 - E(H-)  (electron affinity of H),
# for n = 2, 3, 4 and not for n >= 5. Hartree atomic units unless labelled.
# E(H-) comes from a variational function of s=r1+r2, t=r2-r1, u=r12.
# An independent Gaussian configuration-interaction (CI) calculation of H-
# supplies its charge density, polarizability and response to a real proton.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal, solve
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, gammaincc
from pyscf import gto

HARTREE_EV = const.value('Hartree energy in eV')
BOHR_NM = const.value('Bohr radius') * 1e9
PROTON_MASS = const.value('proton-electron mass ratio')


# ---------- H- energy with explicit electron-electron distance ----------
def integral(p, q, w):
    """Integral of exp(-2s) s^p t^q u^w over 0 < t < u < s."""
    total = p + q + w + 3.0
    return gamma(total) / 2.0**total / ((q + 1.0) * (q + w + 2.0))


def weighted(p, q, w):
    """Same integral with the volume weight u (s^2 - t^2)."""
    return integral(p + 2, q, w + 1) - integral(p, q + 2, w + 1)


def hydride_energy(order):
    powers = np.array([(a, b, c) for a in range(order + 1)
                       for b in range(0, order + 1, 2)
                       for c in range(order + 1) if a + b + c <= order], float)
    a, b, c = (powers[:, i][:, None] for i in range(3))
    a2, b2, c2 = a.T, b.T, c.T
    p, q, w = a + a2, b + b2, c + c2
    overlap = weighted(p, q, w)
    kinetic = (weighted(p, q, w) - p * weighted(p - 1, q, w)
               + a * a2 * weighted(p - 2, q, w)
               + b * b2 * weighted(p, q - 2, w)
               + c * c2 * weighted(p, q, w - 2)
               + (c * a2 + c2 * a) * (integral(p, q, w + 1)
                                      - integral(p, q + 2, w - 1))
               - w * (integral(p + 1, q, w + 1)
                      - integral(p + 1, q + 2, w - 1))
               + (c * b2 + c2 * b) * (integral(p + 2, q, w - 1)
                                      - integral(p, q, w + 1)))
    potential = (-4 * integral(p + 1, q, w + 1) + integral(p + 2, q, w)
                 - integral(p, q + 2, w))
    scale = 1 / np.sqrt(np.diag(overlap))
    scale = scale[:, None] * scale[None, :]
    values, vectors = np.linalg.eigh(overlap * scale)
    keep = values > 1e-11
    x = vectors[:, keep] / np.sqrt(values[keep])
    kin, pot = x.T @ (kinetic * scale) @ x, x.T @ (potential * scale) @ x
    best = minimize_scalar(
        lambda k: np.linalg.eigvalsh(k * k * kin + k * pot)[0],
        bounds=(0.35, 1.2), method='bounded', options={'xatol': 1e-4})
    return best.fun


energy_smaller = hydride_energy(7)
energy_hydride = hydride_energy(8)
assert abs(energy_hydride - energy_smaller) < 5e-6
affinity = -0.5 - energy_hydride
assert affinity > 0

# ---------- neutral levels from the radial equation (l = 1) ----------
step = 0.02
radius = step * np.arange(1, 5001)
levels, waves = eigh_tridiagonal(
    1 / step**2 + 1 / radius**2 - 1 / radius,
    np.full(radius.size - 1, -0.5 / step**2), select='i', select_range=(0, 2))
numeric_level = dict(zip((2, 3, 4), levels))
transition_z = {}
for index, n in enumerate((2, 3, 4)):
    assert abs(numeric_level[n] + 1 / (2 * n * n)) < 1e-5
    wave = waves[:, index] / np.sqrt(step)
    transition_z[n] = abs(np.sum(wave * radius * 2 * radius
                                 * np.exp(-radius)) * step) / np.sqrt(3)

# ---------- CI calculation of H- in a Gaussian basis ----------
basis = ([[0, [0.008 * 2.8**i, 1.0]] for i in range(10)]
         + [[1, [0.012 * 2.6**i, 1.0]] for i in range(6)]
         + [[2, [0.03 * 3.0**i, 1.0]] for i in range(4)])
mol = gto.M(atom='H 0 0 0', charge=-1, spin=0, basis={'H': basis},
            unit='Bohr', verbose=0)
s_val, s_vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
orb = s_vec / np.sqrt(s_val)
size = orb.shape[1]
row, col = np.triu_indices(size)
pair_norm = np.sqrt(1.0 + (row == col))
identity = np.eye(size)


def to_orbitals(matrix):
    return orb.T @ matrix @ orb


def singlet_matrix(one, two=None):
    """Two-electron singlet matrix of one- and two-body operators."""
    full = (np.einsum('ik,jl->ijkl', one, identity)
            + np.einsum('ik,jl->ijkl', identity, one))
    if two is not None:
        full = full + two.transpose(0, 2, 1, 3)
    i, j = row[:, None], col[:, None]
    k, m = row[None, :], col[None, :]
    return ((full[i, j, k, m] + full[i, j, m, k])
            / (pair_norm[:, None] * pair_norm[None, :]))


def lowest(matrix):
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], vector[:, 0]


core = to_orbitals(mol.intor('int1e_kin') + mol.intor('int1e_nuc'))
# Each pass transforms the first index and moves it last; four passes
# restore the original order. Everything stays in memory.
repulsion = mol.intor('int2e').reshape([size] * 4)
for _ in range(4):
    repulsion = np.tensordot(repulsion, orb, axes=(0, 0))
hamiltonian = singlet_matrix(core, repulsion)
energy_ci, state = lowest(hamiltonian)
assert energy_hydride < energy_ci < -0.5
assert energy_ci - energy_hydride < 1.5e-3
amplitude = np.zeros((size, size))
amplitude[row, col] = state / np.where(row == col, 1.0, np.sqrt(2.0))
amplitude[col, row] = amplitude[row, col]
density = 2 * amplitude @ amplitude.T
assert abs(np.trace(density) - 2) < 1e-9


def proton_attraction(distance):
    with mol.with_rinv_origin((0.0, 0.0, distance)):
        return -to_orbitals(mol.intor('int1e_rinv'))


def frozen_interaction(distance):
    return 1 / distance + np.sum(density * proton_attraction(distance))


def relaxed_interaction(distance):
    matrix = hamiltonian + singlet_matrix(proton_attraction(distance))
    return lowest(matrix)[0] - energy_ci + 1 / distance


dipole = singlet_matrix(to_orbitals(mol.intor('int1e_r')[2])) @ state
response = solve(hamiltonian - energy_ci * np.eye(state.size)
                 + np.outer(state, state), dipole)
polarizability = 2 * dipole @ response
far = 60.0
extra = relaxed_interaction(far) + 1 / far
assert abs(extra / (-polarizability / (2 * far**4)) - 1) < 0.05

# ---------- crossings: formula against computed curves ----------
gap = {n: 1 / (2 * n * n) - affinity for n in (2, 3, 4, 5)}
crossing = {n: 1 / gap[n] for n in (2, 3, 4)}
frozen, polarized = {}, {}
for n, tolerance in ((2, 0.2), (3, 0.03), (4, 0.5)):
    frozen[n] = brentq(lambda r: energy_hydride + frozen_interaction(r)
                       + 0.5 - numeric_level[n],
                       0.6 * crossing[n], 1.8 * crossing[n])
    assert abs(frozen[n] - crossing[n]) < tolerance
    polarized[n] = brentq(lambda r: 1 / r + polarizability / (2 * r**4)
                          - gap[n], crossing[n], 2 * crossing[n])
relaxed_three = brentq(lambda r: energy_hydride + relaxed_interaction(r)
                       + 0.5 - numeric_level[3], 34.0, 39.0, xtol=1e-3)
assert abs(relaxed_three - polarized[3]) < 0.03
assert gap[4] > 0 > gap[5]
scan = np.geomspace(5, 1e6, 2000)
assert np.all(energy_hydride - 1 / scan < -0.5 - 1 / 50)
delta = 1e-7
slope = (1 / (1 / 32 - affinity - delta)
         - 1 / (1 / 32 - affinity + delta)) / (2 * delta)
assert abs(slope / crossing[4]**2 - 1) < 1e-5

# ---------- finite proton mass ----------
gradient = [to_orbitals(g) for g in mol.intor('int1e_ipovlp')]
momentum_product = -sum(np.sum(amplitude * (g @ amplitude @ g.T))
                        for g in gradient)
mass_term = -sum(np.einsum('ik,jl->ikjl', g, g) for g in gradient)
shifted = lowest(singlet_matrix(core, repulsion
                                + mass_term / PROTON_MASS))[0]
mass_shift = momentum_product / PROTON_MASS
assert abs((shifted - energy_ci) / mass_shift - 1) < 0.02
reduced = PROTON_MASS / (PROTON_MASS + 1)
crossing_mass = 1 / (reduced * gap[4] + mass_shift)

# ---------- processing-plasma example: rough typical values ----------
pressure_mtorr, gas_kelvin, electron_ev, charge_cm3 = 10.0, 500.0, 3.0, 1e10
thermal_ev = const.k * gas_kelvin / const.e
threshold_ev = -gap[5] * HARTREE_EV
fraction_above = gammaincc(1.5, threshold_ev / thermal_ev)
charge_m3 = charge_cm3 * 1e6
debye_nm = 1e9 * np.sqrt(const.epsilon_0 * electron_ev
                         / (charge_m3 * const.e))
neutral_m3 = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_kelvin)
neutral_nm = 1e9 * neutral_m3**(-1 / 3)
neighbour_field = (const.e / (4 * np.pi * const.epsilon_0)
                   * charge_m3**(2 / 3))
field_ev = neighbour_field * crossing[4] * BOHR_NM * 1e-9
assert debye_nm > 100 * crossing[4] * BOHR_NM
assert neutral_nm > 5 * crossing[4] * BOHR_NM

# Estimate of the n=4 transfer amplitude: coupling times the transit time of a
# head-on approach over 0.9 R to 1.1 R. The large prefactor R^4 is assumed.
decay = np.sqrt(2 * affinity)
collision = 1.5 * thermal_ev / HARTREE_EV
speed = np.sqrt(2 * (collision + 1 / (1.1 * crossing[4]))
                / (PROTON_MASS / 2))
coupling = crossing[4]**4 * np.exp(-0.9 * decay * crossing[4])
transfer_bound = coupling * 0.2 * crossing[4] / speed
assert transfer_bound < 1e-6

print(f"H- energy, variational: {energy_hydride:.6f} hartree")
print(f"H- energy change from next smaller basis: "
      f"{energy_hydride - energy_smaller:.1e} hartree")
print(f"H- energy, Gaussian CI check: {energy_ci:.6f} hartree")
print(f"electron affinity A: {affinity:.6f} hartree")
print(f"largest n allowed, 1/sqrt(2A): {1 / decay:.3f}")
for n in (2, 3, 4):
    print(f"n={n}: 1/(2n^2) = {1 / (2 * n * n):.6f} hartree")
    print(f"n={n}: D_n = {gap[n]:.6f} hartree")
    print(f"n={n}: crossing R_n = {crossing[n]:.2f} bohr"
          f" = {crossing[n] * BOHR_NM:.3f} nm")
    print(f"n={n}: energy release = {gap[n] * HARTREE_EV:.3f} eV")
    print(f"n={n}: crossing from H- density = {frozen[n]:.2f} bohr")
    print(f"n={n}: crossing with quadratic polarization term = {polarized[n]:.2f} bohr")
    print(f"n={n}: resonant dipole energy 2z^2/R^3 = "
          f"{2 * transition_z[n]**2 / crossing[n]**3:.1e} hartree")
print(f"n=3: crossing, H- relaxed by proton: {relaxed_three:.2f} bohr")
print(f"polarizability of H- in this Gaussian basis: {polarizability:.0f} bohr^3")
print(f"n=5: D_5 = {gap[5]:.6f} hartree")
for n in (2, 3, 4):
    print(f"n={n}: shift of R_n per meV of affinity: "
          f"{crossing[n]**2 * 1e-3 / HARTREE_EV:.4f} bohr")
print(f"<p1.p2> in H-, this Gaussian basis: {momentum_product:.4f} a.u.")
print(f"n=4: crossing with finite proton mass: {crossing_mass:.1f} bohr")
print(f"gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas and ion temperature: {gas_kelvin:.0f} K")
print(f"electron temperature: {electron_ev:.0f} eV")
print(f"charge density: {charge_cm3:.0e} cm^-3")
print(f"thermal energy kT: {thermal_ev:.4f} eV")
print(f"mean collision energy 3kT/2: {1.5 * thermal_ev:.4f} eV")
print(f"n=5 threshold: {threshold_ev:.3f} eV")
print(f"fraction of ion pairs above n=5 threshold: {fraction_above:.4f}")
print(f"electron Debye length: {debye_nm:.2e} nm")
print(f"spacing of neutral molecules: {neutral_nm:.0f} nm")
print(f"neighbour-charge energy across R_4: {field_ev:.1e} eV")
print(f"estimated n=4 transfer amplitude, head-on: {transfer_bound:.0e}")
print("success")
```

Output:

```
H- energy, variational: -0.527750 hartree
H- energy change from next smaller basis: -2.2e-06 hartree
H- energy, Gaussian CI check: -0.527340 hartree
electron affinity A: 0.027750 hartree
largest n allowed, 1/sqrt(2A): 4.245
n=2: 1/(2n^2) = 0.125000 hartree
n=2: D_n = 0.097250 hartree
n=2: crossing R_n = 10.28 bohr = 0.544 nm
n=2: energy release = 2.646 eV
n=2: crossing from H- density = 10.25 bohr
n=2: crossing with quadratic polarization term = 11.04 bohr
n=2: resonant dipole energy 2z^2/R^3 = 1.0e-03 hartree
n=3: 1/(2n^2) = 0.055556 hartree
n=3: D_n = 0.027805 hartree
n=3: crossing R_n = 35.96 bohr = 1.903 nm
n=3: energy release = 0.757 eV
n=3: crossing from H- density = 35.96 bohr
n=3: crossing with quadratic polarization term = 36.04 bohr
n=3: resonant dipole energy 2z^2/R^3 = 3.8e-06 hartree
n=4: 1/(2n^2) = 0.031250 hartree
n=4: D_n = 0.003500 hartree
n=4: crossing R_n = 285.72 bohr = 15.120 nm
n=4: energy release = 0.095 eV
n=4: crossing from H- density = 285.70 bohr
n=4: crossing with quadratic polarization term = 285.72 bohr
n=4: resonant dipole energy 2z^2/R^3 = 2.7e-09 hartree
n=3: crossing, H- relaxed by proton: 36.04 bohr
polarizability of H- in this Gaussian basis: 199 bohr^3
n=5: D_5 = -0.007750 hartree
n=2: shift of R_n per meV of affinity: 0.0039 bohr
n=3: shift of R_n per meV of affinity: 0.0475 bohr
n=4: shift of R_n per meV of affinity: 3.0001 bohr
<p1.p2> in H-, this Gaussian basis: 0.0333 a.u.
n=4: crossing with finite proton mass: 284.4 bohr
gas pressure: 10 mTorr
gas and ion temperature: 500 K
electron temperature: 3 eV
charge density: 1e+10 cm^-3
thermal energy kT: 0.0431 eV
mean collision energy 3kT/2: 0.0646 eV
n=5 threshold: 0.211 eV
fraction of ion pairs above n=5 threshold: 0.0204
electron Debye length: 1.29e+05 nm
spacing of neutral molecules: 173 nm
neighbour-charge energy across R_4: 1.0e-06 eV
estimated n=4 transfer amplitude, head-on: 5e-13
success
```
